# Arrhenius slope and crossing barrier of a classical Marcus trap

## Problem

An electron at the conduction-band edge of silicon can be captured by a trap in the nearby oxide. Capture changes the equilibrium positions of the atoms around the trap. Describe this by two harmonic energy curves of equal curvature,

\[
U_i(x)=\lambda x^2,\qquad U_f(x)=\lambda(x-1)^2+\Delta E ,
\]

where \(i\) means electron in silicon, \(f\) means electron in the trap, and \(x\) is a dimensionless coordinate running from 0 at the initial minimum to 1 at the final one. The relaxation energy is \(\lambda\), and \(\Delta E\) is the final minimum minus the initial one. A weak electronic coupling \(V\) connects the states. Take \(V\), \(\lambda\) and \(\Delta E\) to be independent of temperature, and treat the nuclei classically.

(a) Find the crossing barrier \(E_b\) and the capture rate \(\Gamma(T)\).

(b) With \(\beta=1/(kT)\), show that the local Arrhenius slope \(E_A=-d\ln\Gamma/d\beta\) is \(E_b-kT/2\).

(c) Explain the correction by an energy balance. Does it survive when the coupling is strong?

(d) Find the slope obtained from rates at two temperatures, and the error made by extending a tangent of the Arrhenius plot.

(e) Evaluate the results at 300 K for \(\lambda=2.0\) eV, \(\Delta E=-0.4\) eV and \(V=10^{-5}\) eV. If the trap's effective phonon energy is 0.05 eV, can one recover \(E_b\) by adding \(kT/2\) to a measured slope?

The algebra uses atomic units, so \(\hbar=1\), but \(k\) is kept. The rate is for one electron in the initial state; changes in the number of carriers are a separate matter.

## Solution

### (a) Barrier and rate

The vertical gap between the curves is

\[
g(x)=U_f-U_i=\lambda(x^2-2x+1)+\Delta E-\lambda x^2
=\lambda+\Delta E-2\lambda x .
\]

The quadratic terms cancel because the curvatures are equal. The gap vanishes at

\[
x_c=\frac{\lambda+\Delta E}{2\lambda},
\qquad
E_b=U_i(x_c)=\lambda x_c^2=\frac{(\lambda+\Delta E)^2}{4\lambda}.
\]

For weak coupling the golden rule gives the rate as \(2\pi V^2\) times a delta function of the energy difference. For classical nuclei the electronic transition takes place at fixed \(x\), so this difference is \(g(x)\). Averaging over the initial thermal distribution gives

\[
\Gamma=2\pi V^2\int dx\,\rho(x)\,\delta\big(g(x)\big),
\qquad
\rho(x)=\sqrt{\frac{\beta\lambda}{\pi}}\;e^{-\beta\lambda x^2}.
\]

The square root normalizes \(\rho\), since \(\int e^{-ax^2}dx=\sqrt{\pi/a}\) with \(a=\beta\lambda\). The gap has slope \(-2\lambda\), so \(\delta(g(x))=\delta(x-x_c)/(2\lambda)\). Therefore

\[
\Gamma=\frac{2\pi V^2}{2\lambda}\sqrt{\frac{\beta\lambda}{\pi}}\;e^{-\beta\lambda x_c^2}
=V^2\sqrt{\frac{\pi}{\lambda kT}}\;e^{-E_b/kT}.
\]

This is the Marcus rate; its prefactor can equally be written \(2\pi V^2/\sqrt{4\pi\lambda kT}\). Its factor \(T^{-1/2}\) has a simple origin. Heating spreads the atoms over a wider range of \(x\), so the normalized distribution becomes lower, apart from the Boltzmann factor that describes the climb to \(x_c\).

### (b) The local slope

Write the prefactor as \(V^2\sqrt{\pi\beta/\lambda}\) and take the logarithm:

\[
\ln\Gamma=\ln\!\left(V^2\sqrt{\pi/\lambda}\right)+\tfrac12\ln\beta-\beta E_b .
\]

The first term is constant because \(V\) and \(\lambda\) do not depend on temperature. In the last term \(E_b\) is constant for the same reason. Hence

\[
\frac{d\ln\Gamma}{d\beta}=\frac{1}{2\beta}-E_b,
\qquad
\boxed{E_A=-\frac{d\ln\Gamma}{d\beta}=E_b-\frac{kT}{2}} .
\]

Within the stated model this involves no approximation beyond those already in the rate. The value of \(V\) cancels; its independence of temperature is what matters.

If \(\Delta E=-\lambda\), the curves cross at the initial minimum and \(E_b=0\). Then \(\Gamma\propto T^{-1/2}\) and the slope is \(-kT/2\): the rate falls on heating, because the atoms spend less time near the crossing. A negative slope therefore does not require a negative barrier.

The tangent to the Arrhenius plot also has an altered intercept. With \(A(T)=V^2\sqrt{\pi/(\lambda kT)}\), the apparent prefactor is

\[
A_{\rm app}=\Gamma e^{\beta E_A}
=A\,e^{-\beta E_b}\,e^{\beta E_b-1/2}=A\,e^{-1/2}\approx0.607\,A .
\]

The lower slope and the lower prefactor compensate at the temperature where the tangent is drawn.

If the level drifts with temperature, \(E_b\) must be differentiated too. Since \(\beta\,d/d\beta=-T\,d/dT\),

\[
E_A=E_b+\beta\frac{dE_b}{d\beta}-\frac{kT}{2}
=E_b-T\frac{dE_b}{dT}-\frac{kT}{2}.
\]

For fixed \(\lambda\), differentiating \(E_b\) gives \(dE_b/dT=x_c\,d\Delta E/dT\).

### (c) Energy balance and strong coupling

Suppose a rate is a thermal average of some weight \(w\) that does not itself depend on temperature:

\[
\Gamma=\frac{\int w\,e^{-\beta H}}{\int e^{-\beta H}} .
\]

The integrals run over position and velocity, and \(H\) is the initial-state energy. Differentiating the logarithms of numerator and denominator gives

\[
-\frac{d\ln\Gamma}{d\beta}
=\frac{\int wH e^{-\beta H}}{\int w e^{-\beta H}}
-\frac{\int H e^{-\beta H}}{\int e^{-\beta H}}
=\langle H\rangle_{\rm reacting}-\langle H\rangle_{\rm all}.
\]

The Arrhenius slope is the mean energy of the systems that react minus the mean energy of all initial systems. For a classical oscillator the second mean is \(kT/2\) potential plus \(kT/2\) kinetic energy.

To find the first mean we need the dependence of the hop on speed. If the initial oscillator has angular frequency \(\omega\), its energy is \(H=\lambda x^2+\lambda v^2/\omega^2\) with \(v=\dot x\). The Landau–Zener formula gives the hop chance in one passage of the crossing, where the gap changes at the rate \(2\lambda|v|\):

\[
P(v)=1-\exp\!\left(-\frac{2\pi V^2}{2\lambda|v|}\right)
\approx\frac{\pi V^2}{\lambda|v|}\quad\text{for small }V .
\]

Passages occur at a rate proportional to \(|v|\), because fast systems reach the crossing more often. In the product \(|v|P\) the speed cancels. The weak-coupling rate is then \(\rho(x_c)\,\pi V^2/\lambda\), which is the result of part (a). It also follows that reacting systems have the ordinary mean kinetic energy \(kT/2\), while their potential energy is pinned at \(E_b\). Thus

\[
E_A=\left(E_b+\frac{kT}{2}\right)-\left(\frac{kT}{2}+\frac{kT}{2}\right)
=E_b-\frac{kT}{2}.
\]

The missing \(kT/2\) is the thermal potential energy of the initial state.

For strong coupling \(P\to1\). Suppose that the crossing lies between the two minima, \(0<x_c<1\). A system that hops there runs down toward the final minimum. If it loses energy there before it can return to the crossing, every passage from the initial side leads to capture. (With the crossing outside this range, the system would climb the final curve, turn round and hop back, so the argument would not apply.) The speed weighting of the flux now survives. With \(c=\beta\lambda/\omega^2\), the mean kinetic energy of these systems is

\[
\frac{\lambda}{\omega^2}\,
\frac{\int_0^\infty v^3e^{-cv^2}dv}{\int_0^\infty v\,e^{-cv^2}dv}
=\frac{\lambda}{\omega^2}\,\frac{1/(2c^2)}{1/(2c)}
=\frac{\lambda}{\omega^2c}=kT .
\]

The balance becomes \(E_A=(E_b+kT)-kT=E_b\), and the correction is gone. A temperature-independent coupling is therefore not sufficient for the \(kT/2\) term; the coupling must also be weak.

Between these limits a system can pass the crossing repeatedly. Keep \(0<x_c<1\), and assume that the system's energy does not change during these passes. Let \(R\) be the chance of final capture for a system that has gone beyond the crossing on the initial curve. On its return it must hop, with chance \(P\), onto the final curve. It then turns round and meets the crossing again, where it stays on the final curve with chance \(1-P\) or hops back to the earlier situation with chance \(P\). So

\[
R=P\,[(1-P)+PR]\;\Rightarrow\;R=\frac{P}{1+P},
\qquad
\kappa=P+(1-P)R=\frac{2P}{1+P},
\]

where \(\kappa\) is the total capture chance per outward passage. With the barrier of part (e) and a phonon energy of 0.05 eV, averaging \(\kappa\) over the flux at 300 K gives a slope of 0.3071 eV for \(V=10^{-5}\) eV and 0.3200 eV for \(V=0.2\) eV. These agree with \(E_b-kT/2\) and \(E_b\). The calculation leaves out the lowering of the barrier, which is roughly \(V\). With these parameters hopping becomes likely only when \(V\) reaches several hundredths of an eV, and the lowering then already exceeds \(kT/2\). Strong coupling thus removes the \(kT/2\) term, but a measured slope would follow the lowered barrier, not \(E_b\).

### (d) Two temperatures and extrapolation

For \(T_2>T_1\), the constants cancel from the difference of the two logarithms:

\[
\ln\frac{\Gamma_2}{\Gamma_1}
=\frac12\ln\frac{\beta_2}{\beta_1}+(\beta_1-\beta_2)E_b .
\]

Since \(\beta_2/\beta_1=T_1/T_2\), division by \(\beta_1-\beta_2\) gives the two-point slope

\[
E_{12}=E_b-\frac{\ln(T_2/T_1)}{2(\beta_1-\beta_2)} .
\]

Now draw the tangent at a stress temperature \(T_s\) and extend it to a use temperature \(T_u\). The tangent predicts

\[
\ln\Gamma_{\rm tan}=\ln\Gamma_s-\left(E_b-\frac{1}{2\beta_s}\right)(\beta_u-\beta_s),
\]

while the true rate obeys

\[
\ln\Gamma_u=\ln\Gamma_s-E_b(\beta_u-\beta_s)+\frac12\ln\frac{\beta_u}{\beta_s}.
\]

Subtract, and put \(r=\beta_u/\beta_s=T_s/T_u\):

\[
\frac{\Gamma_{\rm tan}}{\Gamma_u}=\exp\!\left[\tfrac12(r-1-\ln r)\right].
\]

Because \(r-1\ge\ln r\), the tangent overestimates the model's rate, or equals it at \(r=1\).

### (e) The oxide trap at 300 K

The crossing lies at \(x_c=(2.0-0.4)/(2\times2.0)=0.400\), and the barrier is

\[
E_b=2.0\times0.400^2=0.320\ \text{eV}.
\]

At 300 K, \(kT=0.025852\) eV. The correction and slope are

\[
\frac{kT}{2}=0.012926\ \text{eV}=12.926\ \text{meV},
\qquad
E_A=0.320000-0.012926=0.307074\ \text{eV}.
\]

The correction is 4.0% of the barrier. As a test that does not use the Marcus formula, the rate was computed from the two curves, by integrating the thermal weight over gaps within \(\pm10^{-4}\) eV of zero. Its numerical derivative gave the same slope, 0.307074 eV.

With \(\hbar\) restored, the prefactor is \(1.184\times10^{6}\ \text{s}^{-1}\), so

\[
\Gamma=1.184\times10^{6}\,e^{-0.3200/0.025852}\ \text{s}^{-1}\approx5.0\ \text{s}^{-1}.
\]

This rate scales as \(V^2\), and \(V\) is a trial value, so it is no prediction for a device. The mean hop chance per crossing, \(\pi A/\omega\), is \(4.9\times10^{-8}\); weak coupling is well satisfied.

Between 300 and 400 K the two-point slope is 0.3051 eV, between the local values 0.3071 and 0.3028 eV. The 400 K tangent extended to 300 K has \(r=4/3\) and gives 1.023 times the model rate. A straight line thus predicts this classical rate well over the range, even though its slope is not the barrier. With the quantum nuclei treated next, at a phonon energy of 0.05 eV, the same construction gives 0.86 times the rate: the tangent then underestimates it.

**Quantum nuclei.** The phonon energy of 0.05 eV is about twice \(kT\), so classical nuclei are doubtful. To size the error, let one vibrational mode of energy \(\omega\) carry the whole relaxation. Capture from initial level \(n\) releases \(0.4\) eV, or \(p=0.4/0.05=8\) quanta, and energy conservation selects final level \(n+p\). If the comb of final levels is smoothed over its spacing \(\omega\), the golden rule becomes

\[
\Gamma_q=\frac{2\pi V^2}{\omega}\sum_n
\frac{e^{-\beta n\omega}}{\sum_m e^{-\beta m\omega}}\,
\big|\langle n|\chi_{n+p}\rangle\big|^2 ,
\]

where \(\chi\) denotes the levels of the displaced oscillator. The smoothing stands for the many weakly involved modes of a solid. Evaluating the overlaps numerically gives these slopes at 300 K, with \(\lambda\) and \(\Delta E\) held fixed:

| Phonon energy (eV) | Slope (eV) | Below classical slope (eV) |
|---|---|---|
| 0.05 | 0.2129 | 0.0942 |
| 0.02 | 0.2897 | 0.0173 |
| 0.01 | 0.3027 | 0.0044 |

From 0.02 to 0.01 eV the loss falls by a factor of about 3.9, close to the 4 of a quadratic law. Extrapolating these two slopes quadratically to zero phonon energy gives 0.3070 eV, within about 0.1 meV of the classical result.

At 0.05 eV the additional loss is about seven times \(kT/2\). The energy balance shows why. Applied to the sum above, it makes the slope equal to the mean of \(n\omega\) for reacting systems minus its thermal mean,

\[
\frac{\omega}{e^{\beta\omega}-1}=\frac{0.05}{e^{1.934}-1}\approx0.008\ \text{eV}.
\]

Reacting systems therefore have on average \(0.213+0.008=0.221\) eV of vibrational excitation. Adding the zero-point energy of 0.025 eV gives 0.246 eV, which is below the 0.320 eV crossing. Nuclear tunnelling lets capture proceed from these lower levels, and the rate is 3.8 times the classical one.

The answer to the last question is therefore no. Adding \(kT/2\) to the quantum slope gives \(0.213+0.013=0.226\) eV, still 0.094 eV short of the barrier. Heating to 600 K reduces the tunnelling loss to 0.028 eV, but that is still about as large as \(kT/2\) at that temperature.

**Comparison with real oxide traps.** Relaxation energies of roughly 1 to 3 eV and effective phonon energies of some hundredths of an eV are commonly assumed in models of traps in amorphous SiO2. The example takes values in these ranges; it does not represent an identified defect. For these parameters the largest correction found here is the 0.094 eV loss from quantum nuclei. A drift of the trap level can matter too. A trial drift \(d\Delta E/dT=0.10\) meV/K changes the classical slope at 300 K by

\[
-T x_c\frac{d\Delta E}{dT}=-300\times0.400\times0.00010=-0.012\ \text{eV},
\]

nearly as much as \(kT/2\) itself. With the quantum rate at a phonon energy of 0.05 eV the change is similar, about \(-0.011\) eV. A real oxide also contains a spread of traps, and a measured capture rate includes any change of carrier density with temperature. Both can alter the measured slope and are not sized here.

**Carriers above the band edge.** An electron with kinetic energy \(E\) releases that much more energy, so \(\Delta E\) becomes \(\Delta E-E\) and the barrier becomes

\[
\frac{(\lambda+\Delta E-E)^2}{4\lambda}=E_b-x_cE+\frac{E^2}{4\lambda}.
\]

For a nondegenerate parabolic band with constant coupling, the thermal weight is \(\sqrt E\,e^{-\beta E}\). Without the quadratic term, the average multiplies the rate by \((1-x_c)^{-3/2}\), which is independent of temperature and leaves the slope unchanged. To first order the quadratic term adds the factor \(1-\beta\langle E^2\rangle/(4\lambda)\), where \(\langle E^2\rangle=\frac{15}{4}[kT/(1-x_c)]^2\) for the weight \(\sqrt E\,e^{-\beta(1-x_c)E}\). The resulting change of slope is

\[
\delta E_A\approx-\frac{15\,(kT)^2}{16\lambda(1-x_c)^2}\approx-0.0009\ \text{eV}.
\]

Full integration over the band gives \(-0.0008\) eV. These values are for classical nuclei; with the quantum rate at a phonon energy of 0.05 eV the change is about \(+0.0014\) eV. With a coupling that is the same for all band states, the thermal spread of the carriers is thus a small correction even beside \(kT/2\). That assumption can fail for a trap in the oxide. A bulk silicon state meeting the high oxide barrier has a squared amplitude at the interface roughly proportional to its kinetic energy normal to the interface. The thermal average of \(V^2\) then grows as \(kT\), which raises the slope by about \(kT\). That is larger than the \(kT/2\) correction and of opposite sign. Tunnelling decay in the oxide that weakens with carrier energy would raise the slope further. For carriers confined to a single subband of an inversion layer, the motion normal to the interface is fixed, so this growth of the average \(V^2\) as \(kT\) is absent.

## Calculated quantities

```
relaxation energy: 2.00 eV
energy difference dE: -0.40 eV
coupling: 1.0e-05 eV
phonon energy: 0.050 eV
temperature: 300 K
kT: 0.025852 eV
correction kT/2: 0.012926 eV
correction kT/2: 12.926 meV
scaled crossing coordinate: 0.400
crossing barrier: 0.320000 eV
mean initial potential energy: 0.012926 eV
local slope from direct rates: 0.307074 eV
correction / barrier: 4.04 %
prefactor at 300 K: 1.1843e+06 1/s
rate at 300 K: 4.9852 1/s
rate at 400 K: 95.314 1/s
apparent / true prefactor: 0.6065
two-point slope 300-400 K: 0.305126 eV
local slope at 400 K: 0.302765 eV
400 K tangent rate / true at 300 K: 1.0231
slope for zero barrier, 300 K: -0.012926 eV
weak-coupling flux slope: 0.307074 eV
strong test coupling: 0.20 eV
strong-coupling flux slope: 0.319988 eV
mean hop chance per crossing: 4.90e-08
trial level drift: 0.10 meV/K
slope with level drift: 0.295074 eV
slope change from drift: -0.012000 eV
slope with band carriers: 0.306285 eV
slope change from band: -0.000789 eV
quantum slope, phonon 0.05 eV: 0.21290 eV
  below classical slope by: 0.09417 eV
quantum slope, phonon 0.02 eV: 0.28974 eV
  below classical slope by: 0.01733 eV
quantum slope, phonon 0.01 eV: 0.30265 eV
  below classical slope by: 0.00442 eV
slope extrapolated to zero phonon: 0.30695 eV
quantum / classical rate, 300 K: 3.752
classical slope at 600 K: 0.29415 eV
tunnelling slope loss at 600 K: 0.02758 eV
```
